**Mirror symmetry and in-plane spin in a tight-binding model of monolayer MoS2**

The program examines the result ⟨σx⟩ = ⟨σy⟩ = 0 for nondegenerate Bloch states, where σ denotes the Pauli matrices and M is the horizontal mirror acting on orbitals and spin. It builds an 11-orbital Slater–Koster Hamiltonian with atomic spin-orbit coupling and constructs M separately from inversion and a half turn. It asserts that the two commute at 1000 random wave vectors, and that the 20753 states more than 1 meV from their nearest level have no in-plane spin within rounding. It also asserts ⟨σz⟩ = ±(1 − 2w), where w is the mirror-odd orbital weight, and compares w for the lower conduction state at K with perturbation theory. The most strongly mixed state has w = 0.51 and opposite in-plane spins on its two sulfur layers. On the degenerate line Γ–M, a superposition reaches an in-plane ⟨σ⟩ of 0.98, while the thermal ensemble has none. With the mirror broken, the output gives in-plane values of about 0.01 for a gate field of 1.5 MV/cm, for a 1 T in-plane magnetic field, and for a frozen Mo–S displacement of the root-mean-square size at 300 K with the Mo–S bond integrals held fixed. The last value does not set the scale of the vibration's effect, because it becomes 0.16 if these integrals vary as the inverse fourth power of the bond length. The linear response to the gate field and the two-level formula for the magnetic field are asserted against full diagonalization.

## Numerical verification

```python
"""
Result under test: in monolayer MoS2 every nondegenerate Bloch state has zero
in-plane spin <sigma_x> = <sigma_y> = 0, because H(k) commutes with the
horizontal mirror M, although spin-orbit coupling mixes orbital parities.
Symbols: M = (orbital mirror) x (-i sigma_z); w = mirror-odd orbital weight;
sigma = Pauli matrices (spin in units of hbar/2); k in 1/nm; energies in eV.
Basis: Mo d (m=-2..2), top S p (m=-1..1), bottom S p, each times spin up, down.
Bands are numbered from 0; 14 are filled: v2, v1 = 12, 13 and c1, c2 = 14, 15.
"""
import numpy as np
from scipy.linalg import expm, block_diag
from scipy import constants as const

# Rough, rounded model parameters (nm, eV)
a_lat, h_s = 0.32, 0.16
crystal_d = {0: -1.1, 1: 0.0, 2: -1.5}
crystal_p = {0: -6.9, 1: -3.6}
V_pd, V_dd, V_pp = (3.7, -1.2), (-0.9, 0.25, 0.25), (1.2, -0.5)
lam_mo, lam_s = 0.08, 0.05
MO, TOP, BOT = slice(0, 5), slice(5, 8), slice(8, 11)
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
one2, one11 = np.eye(2), np.eye(11)


def angular(l):
    m = np.arange(-l, l + 1)
    raising = np.diag(np.sqrt(l*(l + 1) - m[:-1]*(m[:-1] + 1.0)), -1)
    return [(raising + raising.T)/2 + 0j, (raising - raising.T)/2j,
            np.diag(m).astype(complex)]


def hopping(l1, l2, integrals, vec):
    """<l1 m1|H|l2 m2> for a bond vector from atom 1 to atom 2."""
    theta = np.arccos(vec[2]/np.linalg.norm(vec))
    phi = np.arctan2(vec[1], vec[0])
    core = np.zeros((2*l1 + 1, 2*l2 + 1), complex)
    for m in range(-min(l1, l2), min(l1, l2) + 1):
        core[m + l1, m + l2] = integrals[abs(m)]

    def turn(l):
        L = angular(l)
        return expm(-1j*phi*L[2]) @ expm(-1j*theta*L[1])
    return turn(l1) @ core @ turn(l2).conj().T


def make_bonds(mo_height=0.0):
    bonds = []
    for j in range(6):
        v = a_lat*np.array([np.cos(j*np.pi/3), np.sin(j*np.pi/3), 0.0])
        bonds.append((MO, MO, v, hopping(2, 2, V_dd, v)))
        for layer in (TOP, BOT):
            bonds.append((layer, layer, v, hopping(1, 1, V_pp, v)))
    for layer, z in ((TOP, h_s), (BOT, -h_s)):
        for angle in np.radians([90, 210, 330]):
            s_pos = np.array([np.cos(angle)*a_lat/np.sqrt(3),
                              np.sin(angle)*a_lat/np.sqrt(3), z])
            v = np.array([0, 0, mo_height]) - s_pos
            t = hopping(1, 2, V_pd, v)
            bonds += [(layer, MO, v, t), (MO, layer, -v, t.conj().T)]
    v = np.array([0, 0, -2*h_s])
    t = hopping(1, 1, V_pp, v)
    bonds += [(TOP, BOT, v, t), (BOT, TOP, -v, t.conj().T)]
    return bonds


onsite = np.diag([crystal_d[abs(m)] for m in range(-2, 3)]
                 + 2*[crystal_p[abs(m)] for m in range(-1, 2)]).astype(complex)
Ld, Lp = angular(2), angular(1)
soc_parts = [np.kron(block_diag(lam_mo*Ld[i], lam_s*Lp[i], lam_s*Lp[i]),
                     pauli[i]/2) for i in range(3)]
soc_flip = soc_parts[0] + soc_parts[1]
flat_bonds = make_bonds()


def hamiltonian(k, bonds=flat_bonds):
    h = onsite.copy()
    for row, col, v, t in bonds:
        h[row, col] += np.exp(1j*(k[0]*v[0] + k[1]*v[1]))*t
    return np.kron(h, one2) + sum(soc_parts)


# Mirror built as inversion times a half turn about z, for orbitals and spin
mirror_orb = np.zeros((11, 11), complex)
mirror_orb[MO, MO] = expm(-1j*np.pi*Ld[2])
mirror_orb[TOP, BOT] = mirror_orb[BOT, TOP] = -expm(-1j*np.pi*Lp[2])
mirror = np.kron(mirror_orb, expm(-1j*np.pi*pauli[2]/2))
odd_proj = np.kron((one11 - mirror_orb)/2, one2)
sigma = [np.kron(one11, p) for p in pauli]


def layer_sigma(layer, i):
    p = np.zeros((11, 11))
    p[layer, layer] = np.eye(layer.stop - layer.start)
    return np.kron(p, pauli[i])


def mean(op, psi):
    return np.vdot(psi, op @ psi)


def spin(psi):
    return np.array([mean(s, psi).real for s in sigma])


def inplane(psi):
    return np.hypot(*spin(psi)[:2])


assert np.allclose(mirror @ mirror, -np.eye(22))
for i, sign in enumerate((-1, -1, 1)):
    assert np.allclose(mirror.conj().T @ sigma[i] @ mirror, sign*sigma[i])

# Scan of random k points
b1 = 2*np.pi/a_lat*np.array([1, -1/np.sqrt(3)])
b2 = 2*np.pi/a_lat*np.array([0, 2/np.sqrt(3)])
rng = np.random.default_rng(7)
n_k, n_states, worst_inplane, worst_comm = 1000, 0, 0.0, 0.0
mixed = None
for r in rng.random((n_k, 2)):
    k = r[0]*b1 + r[1]*b2
    H = hamiltonian(k)
    assert np.allclose(H, H.conj().T)
    worst_comm = max(worst_comm, np.abs(H @ mirror - mirror @ H).max())
    E, U = np.linalg.eigh(H)
    spacing = np.diff(np.concatenate(([-np.inf], E, [np.inf])))
    near = np.minimum(spacing[:-1], spacing[1:])
    for n in np.where(near > 1e-3)[0]:
        psi = U[:, n]
        s, w = spin(psi), mean(odd_proj, psi).real
        m_val = mean(mirror, psi)
        assert abs(abs(m_val.imag) - 1) < 1e-9
        assert abs(s[2] + m_val.imag*(1 - 2*w)) < 1e-9
        worst_inplane = max(worst_inplane, np.hypot(s[0], s[1]))
        n_states += 1
        if mixed is None or abs(s[2]) < abs(mixed[2][2]):
            mixed = (k, n, s, w, near[n], psi)
assert worst_comm < 1e-10
assert worst_inplane < 1e-9
assert abs(mixed[2][2]) < 0.7     # strong parity mixing really occurs


def layer_spins(psi):
    return [np.array([mean(layer_sigma(lay, i), psi).real for i in (0, 1)])
            for lay in (TOP, BOT, MO)]


top_m, bot_m, mo_m = layer_spins(mixed[5])
assert np.allclose(top_m, -bot_m, atol=1e-9) and np.allclose(mo_m, 0, atol=1e-9)
assert np.linalg.norm(top_m) > 1e-3

# Band edges at K and at a typical filled wave vector away from K
density_cm2 = 1e13
k_fermi = np.sqrt(np.pi*density_cm2*1e-14)     # two spins, two valleys
K = np.array([4*np.pi/(3*a_lat), 0.0])
kq = K + k_fermi*np.array([np.cos(np.radians(20)), np.sin(np.radians(20))])
EK, UK = np.linalg.eigh(hamiltonian(K))
Eq, Uq = np.linalg.eigh(hamiltonian(kq))
gap, split_v, split_c = EK[14] - EK[13], EK[13] - EK[12], EK[15] - EK[14]
split_cq = Eq[15] - Eq[14]
assert 1.0 < gap < 2.5 and split_c > 1e-4 and split_cq > 1e-5

# Mirror-odd weight from perturbation theory in the spin-flip coupling
E0, U0 = np.linalg.eigh(hamiltonian(K) - soc_flip)
amp = U0.conj().T @ soc_flip @ U0[:, 14]
others = np.arange(22) != 14
w_pert = np.sum(np.abs(amp[others])**2/(E0[14] - E0[others])**2)
w_full = mean(odd_proj, UK[:, 14]).real
assert w_full > 1e-6 and abs(w_pert/w_full - 1) < 0.03

# Degenerate pair halfway along Gamma-M
k_gm = 0.5*b2/2
Eg, Ug = np.linalg.eigh(hamiltonian(k_gm))
pair = Ug[:, 14:16]
assert Eg[15] - Eg[14] < 1e-9 and Eg[14] - Eg[13] > 1e-3
pair_mirror = np.sort(np.linalg.eigvals(pair.conj().T @ mirror @ pair).imag)
assert np.allclose(pair_mirror, [-1, 1])
pair_spin = max(np.linalg.eigvalsh(pair.conj().T @ sigma[i] @ pair)[-1]
                for i in (0, 1))
assert pair_spin > 0.5
kT = const.k*300/const.e
fermi = 1/(np.exp(np.clip((Eg - Eg[14])/kT, -500, 500)) + 1)
rho = (Ug*fermi) @ Ug.conj().T
thermal_spin = max(abs(np.trace(rho @ sigma[i])) for i in (0, 1))
assert thermal_spin < 1e-9

# Vertical gate field, V/nm, acting on the two sulfur layers
eps_perp = 6.0
field = const.e*density_cm2*1e4/(2*const.epsilon_0*eps_perp)*1e-9
height = np.zeros((11, 11))
height[TOP, TOP], height[BOT, BOT] = h_s*np.eye(3), -h_s*np.eye(3)
dipole = np.kron(height, one2)


def state_in_field(f, band=14):
    return np.linalg.eigh(hamiltonian(kq) + f*dipole)[1][:, band]


tilt_gate = inplane(state_in_field(field))
assert np.allclose(spin(state_in_field(field))[:2],
                   -spin(state_in_field(-field))[:2], atol=1e-9)
step = 0.01*field
slope_fd = (spin(state_in_field(step)) - spin(state_in_field(-step)))[:2]/(2*step)
keep = np.arange(22) != 14
v_n = (Uq.conj().T @ dipole @ Uq[:, 14])[keep]/(Eq[14] - Eq[keep])
slope_pt = np.array([2*np.sum((Uq[:, 14].conj() @ sigma[i] @ Uq)[keep]*v_n).real
                     for i in (0, 1)])
assert np.linalg.norm(slope_pt) > 1e-6
assert np.linalg.norm(slope_fd - slope_pt) < 2e-3*np.linalg.norm(slope_pt)

# In-plane magnetic field, spin Zeeman term with g = 2
b_tesla = 1.0
zeeman = const.physical_constants['Bohr magneton in eV/T'][0]*b_tesla
tilt_b = inplane(np.linalg.eigh(hamiltonian(K) + zeeman*sigma[0])[1][:, 14])


def two_level(split):
    return zeeman/np.hypot(zeeman, split/2)


assert abs(tilt_b/two_level(split_c) - 1) < 0.03
split_assumed = 0.003

# Frozen vertical Mo-S displacement of rms size at 300 K (mostly zero-point);
# the bond integrals keep their values as the bond lengths change
phonon_ev = 0.06
m_mo, m_2s = 95.95*const.atomic_mass, 2*32.06*const.atomic_mass
m_red = m_mo*m_2s/(m_mo + m_2s)
u_rms = 1e9*np.sqrt(const.hbar**2/(2*m_red*phonon_ev*const.e)
                    / np.tanh(phonon_ev/(2*kT)))
H_shift = hamiltonian(kq, make_bonds(u_rms))
comm_shift = np.abs(H_shift @ mirror - mirror @ H_shift).max()
tilt_phonon = inplane(np.linalg.eigh(H_shift)[1][:, 14])
assert comm_shift > 1e-3 and tilt_phonon > 1e-6
ripple_amp, ripple_len = 0.1, 10.0
ripple_slope = 2*np.pi*ripple_amp/ripple_len

print(f"lattice constant {a_lat} nm, S height {h_s} nm")
print(f"crystal field d (|m|=0,1,2) {list(crystal_d.values())} eV")
print(f"crystal field p (|m|=0,1) {list(crystal_p.values())} eV")
print(f"pd sigma,pi {V_pd} eV; pp sigma,pi {V_pp} eV")
print(f"dd sigma,pi,delta {V_dd} eV")
print(f"spin-orbit constants: Mo {lam_mo} eV, S {lam_s} eV")
print(f"random k points {n_k}, nondegenerate states tested {n_states}")
print(f"largest |[H,M]| element {worst_comm:.0e} eV")
print(f"largest in-plane <sigma> of all states {worst_inplane:.0e}")
print("Most strongly mixed state of the scan:")
print(f"  k = ({mixed[0][0]:.3f}, {mixed[0][1]:.3f}) 1/nm, band {mixed[1]}")
print(f"  distance to nearest level {1e3*mixed[4]:.1f} meV")
print(f"  mirror-odd weight {mixed[3]:.4f}, <sigma_z> {mixed[2][2]:+.4f}")
print(f"  in-plane <sigma>, whole cell {np.hypot(*mixed[2][:2]):.0e}")
print(f"  top S (x,y) ({top_m[0]:+.4f}, {top_m[1]:+.4f})")
print(f"  bottom S (x,y) ({bot_m[0]:+.4f}, {bot_m[1]:+.4f})")
print(f"gap at K {gap:.3f} eV")
print(f"spin splitting at K: valence {1e3*split_v:.1f} meV, "
      f"conduction {1e3*split_c:.2f} meV")
print(f"electron density {density_cm2:.0e} cm^-2, k_F {k_fermi:.3f} 1/nm")
print("point q = K + k_F at 20 degrees from the x axis")
print(f"conduction splitting at q {1e3*split_cq:.2f} meV")
print("state: E-E(v1,K) in eV, M/i, odd weight, <sigma_z>, in-plane")
for label, E, U in (("K", EK, UK), ("q", Eq, Uq)):
    for name, n in (("v2", 12), ("v1", 13), ("c1", 14), ("c2", 15)):
        p = U[:, n]
        print(f"  {label} {name}: {E[n]-EK[13]:+.4f}, {mean(mirror, p).imag:+.0f}, "
              f"{abs(mean(odd_proj, p).real):.2e}, {spin(p)[2]:+.5f}, "
              f"{inplane(p):.0e}")
print(f"odd weight of c1 at K: full {w_full:.3e}, perturbative {w_pert:.3e}")
print(f"Gamma-M midpoint: c1-c2 splitting {abs(Eg[15]-Eg[14]):.0e} eV")
print(f"  largest in-plane <sigma> of a superposition {pair_spin:.4f}")
print(f"  in-plane <sigma> of the 300 K ensemble {thermal_spin:.0e}")
print("Mirror-breaking effects, in-plane <sigma> of c1:")
print(f"  gate field {10*field:.2f} MV/cm (permittivity {eps_perp}), "
      f"at q: {tilt_gate:.2e}")
print(f"  slope at q: difference {np.linalg.norm(slope_fd)/10:.3e}, "
      f"perturbative {np.linalg.norm(slope_pt)/10:.3e} per MV/cm")
print(f"  in-plane B {b_tesla} T, Zeeman energy {1e3*zeeman:.4f} meV")
print(f"  at K: full {tilt_b:.4f}, two-level {two_level(split_c):.4f}")
print(f"  two-level for {1e3*split_assumed:.0f} meV splitting: "
      f"{two_level(split_assumed):.4f}")
print(f"  Mo-S mode {1e3*phonon_ev:.0f} meV, 300 K (kT {1e3*kT:.1f} meV), "
      f"rms {u_rms:.5f} nm")
print(f"  frozen uniform displacement, fixed integrals, at q: {tilt_phonon:.2e}")
print(f"  ripple {ripple_amp} nm high, {ripple_len} nm long: "
      f"largest slope {ripple_slope:.3f}")
print("finished without a failed check")
```

Output:

```
lattice constant 0.32 nm, S height 0.16 nm
crystal field d (|m|=0,1,2) [-1.1, 0.0, -1.5] eV
crystal field p (|m|=0,1) [-6.9, -3.6] eV
pd sigma,pi (3.7, -1.2) eV; pp sigma,pi (1.2, -0.5) eV
dd sigma,pi,delta (-0.9, 0.25, 0.25) eV
spin-orbit constants: Mo 0.08 eV, S 0.05 eV
random k points 1000, nondegenerate states tested 20753
largest |[H,M]| element 4e-15 eV
largest in-plane <sigma> of all states 3e-12
Most strongly mixed state of the scan:
  k = (16.722, 5.797) 1/nm, band 7
  distance to nearest level 10.0 meV
  mirror-odd weight 0.5096, <sigma_z> +0.0191
  in-plane <sigma>, whole cell 1e-13
  top S (x,y) (-0.2610, +0.1383)
  bottom S (x,y) (+0.2610, -0.1383)
gap at K 1.626 eV
spin splitting at K: valence 160.4 meV, conduction 11.31 meV
electron density 1e+13 cm^-2, k_F 0.560 1/nm
point q = K + k_F at 20 degrees from the x axis
conduction splitting at q 8.47 meV
state: E-E(v1,K) in eV, M/i, odd weight, <sigma_z>, in-plane
  K v2: -0.1604, -1, 2.32e-04, +0.99954, 1e-16
  K v1: +0.0000, +1, 6.66e-31, -1.00000, 1e-16
  K c1: +1.6258, +1, 4.80e-04, -0.99904, 3e-14
  K c2: +1.6371, -1, 3.17e-04, +0.99937, 3e-14
  q v2: -0.1829, -1, 2.31e-04, +0.99954, 2e-15
  q v1: -0.0261, +1, 6.30e-06, -0.99999, 2e-15
  q c1: +1.6524, +1, 4.74e-04, -0.99905, 4e-14
  q c2: +1.6608, -1, 3.19e-04, +0.99936, 4e-14
odd weight of c1 at K: full 4.797e-04, perturbative 4.803e-04
Gamma-M midpoint: c1-c2 splitting 1e-14 eV
  largest in-plane <sigma> of a superposition 0.9766
  in-plane <sigma> of the 300 K ensemble 1e-15
Mirror-breaking effects, in-plane <sigma> of c1:
  gate field 1.51 MV/cm (permittivity 6.0), at q: 1.25e-02
  slope at q: difference 8.296e-03, perturbative 8.296e-03 per MV/cm
  in-plane B 1.0 T, Zeeman energy 0.0579 meV
  at K: full 0.0102, two-level 0.0102
  two-level for 3 meV splitting: 0.0386
  Mo-S mode 60 meV, 300 K (kT 25.9 meV), rms 0.00332 nm
  frozen uniform displacement, fixed integrals, at q: 1.15e-02
  ripple 0.1 nm high, 10.0 nm long: largest slope 0.063
finished without a failed check
```
